# Oxide loss in a soft-landing etch: the wrong selectivity and its repair

The first calculation below is **wrong**: it applies to the oxide the selectivity of a step that ends before the oxide is uncovered.

## Model

A halogen plasma etches a polysilicon film of uniform thickness $h$ = 100 nm from an oxide on a wafer of diameter $D$ = 300 mm. A main step (M) runs from $t=0$ to the switch time $t_s$, and a landing step (L) follows. The premises are:

1. Both steps share one map of relative rate, assumed to be $g(r)=1-\delta\,(2r/D)^2$ at radius $r$, with $\delta$ = 3 percent. The centre has $g=1$ and the edge $g_e=1-\delta$.
2. In step $i$, polysilicon etches at $R_i\,g(r)$ and exposed oxide at $R_i\,g(r)/S_i$. The centre rate $R_i$ and selectivity $S_i$ are constants.
3. The switch is instantaneous, covered oxide is not attacked, and the oxide is not etched through.
4. Etching stops at full clearing, when the edge loses its last polysilicon.
5. The switch comes no later than the first exposure of oxide: $t_s\le t_1=h/R_M$.

The step parameters are assumed, so the numerical results belong to this model.

| Step | Centre rate (nm/s) | Selectivity to oxide |
|---|---|---|
| Main | 2 | 5 |
| Landing | 0.5 | 50 |

They give $t_1$ = 50 s. The recipe switches at $t_s$ = 40 s, and the assumed budget for oxide loss is 0.2 nm.

## The wrong attempt

Let $X$ be the depth that the centre would lose from an unlimited polysilicon film. The edge clears when $g_eX=h$, so at full clearing

$$X_f=\frac{h}{g_e}. \tag{W1}$$

The centre needs a depth $h$ to clear, so it receives the excess

$$E=X_f-h=\frac{h\,\delta}{1-\delta}, \tag{W2}$$

which is 3.09 nm. The attempt now argues that the main step removes most of the film, 80 percent at the centre, and should therefore set the oxide loss:

$$\Delta_{\text{wrong}}=\frac{E}{S_M}. \qquad \textbf{(wrong)} \tag{W3}$$

This gives 0.619 nm, above the budget, and the recipe is wrongly rejected.

## The symptom

Set $t_s=0$, which premise 5 allows. The main step never runs, yet (W3) still contains $S_M$. The predicted loss depends on a plasma that never touched the wafer.

A rate check exposes the same fault at any allowed switch time. The landing step delivers the excess $E$ in a time $E/R_L$ = 6.19 s. Losing 0.619 nm in that time requires an oxide rate of 0.10 nm/s, whereas the landing step etches oxide at $R_L/S_L$ = 0.010 nm/s.

## The faulty line

Lines (W1) and (W2) follow from the shared map and are correct. **The fault is (W3).** A selectivity converts polysilicon depth into oxide depth for the step that runs *while the oxide is exposed*. By premise 5, all of $E$ is delivered in the landing step, whatever share of the film the main step removed.

## The mended derivation

For $t\ge t_s$, and until it clears, the film at radius $r$ has lost the depth

$$g(r)\left[R_Mt_s+R_L(t-t_s)\right].$$

Setting this equal to $h$ gives the local clearing time $t_c(r)$. Its value at the edge is the full clearing time $t_f$:

$$t_c(r)=t_s+\frac{h/g(r)-R_Mt_s}{R_L},\qquad t_f=t_s+\frac{h/g_e-R_Mt_s}{R_L}. \tag{1}$$

Because the map is shared, $t_s$ enters both times through the same terms, which cancel in the exposure time:

$$t_f-t_c(r)=\frac{h}{R_L}\left[\frac{1}{g_e}-\frac{1}{g(r)}\right]. \tag{2}$$

Multiplying by the landing-step oxide rate $R_L\,g(r)/S_L$ gives the loss:

$$\boxed{\Delta(r)=\frac{h}{S_L}\left[\frac{g(r)}{g_e}-1\right]} \tag{3}$$

Under premises 1 to 5, the loss is fixed by the film thickness, the map and the landing-step selectivity. It is independent of $t_s$, $R_M$, $R_L$ and $S_M$. It vanishes at the edge and peaks at the centre:

$$\Delta(0)=\frac{h}{S_L}\,\frac{\delta}{1-\delta}=\frac{E}{S_L}. \tag{4}$$

Moving the switch shifts both clearing times equally:

| Switch time (s) | Centre clears (s) | Edge clears (s) | Centre oxide loss (nm) |
|---|---|---|---|
| 0 | 200.0 | 206.2 | 0.0619 |
| 20 | 140.0 | 146.2 | 0.0619 |
| 40 | 80.0 | 86.2 | 0.0619 |

## The size of the error

The correct centre loss is **0.0619 nm**, within the budget. The wrong answer of 0.619 nm is too large by 0.557 nm, or by the factor

$$\frac{\Delta_{\text{wrong}}}{\Delta(0)}=\frac{S_L}{S_M},$$

which is 10 here. The rate variation $\delta$ sets the absolute error but cancels from this ratio.

The main-step selectivity does enter if premise 5 is dropped. For $t_1<t_s\le t_2=h/(g_eR_M)$, the main step delivers $R_Mt_s-h$ of the excess and the landing step delivers the rest:

$$\Delta_{\text{late}}(0)=\frac{R_Mt_s-h}{S_M}+\frac{h/g_e-R_Mt_s}{S_L}. \tag{5}$$

The centre loss then rises with slope $R_M(1/S_M-1/S_L)$, or 0.36 nm per second of delay, and reaches the budget at $t_s$ = 50.4 s. At $t_s=t_2$ = 51.5 s, equation (5) equals (W3). The wrong answer is thus the loss for a different recipe, in which the main step clears the whole wafer and the landing step never runs.